# Why Madelung sums fail over spheres and alternate for CsCl cubes

**Question**

I am computing Madelung constants by direct summation around one ion. For rock salt I add complete spherical shells, and the partial sums keep jumping even after thousands of shells. For CsCl I use Evjen's cubes, centred on an ion, with weights 1/2, 1/4 and 1/8 for ions on faces, edges and corners. Every cube is neutral, yet the sums settle on two values: about 3.123 when the cube edge is an even number of lattice constants, and about 0.402 when it is odd. Their mean looks like the accepted constant.

Is my rock-salt sum merely slow? What do the two CsCl values mean, and is there a reason to trust their mean?

**Answer**

The rock-salt sum over spheres is not slow: it has no limit. The two CsCl values are, up to sign and the unit $1/d$ ($d$ the nearest-neighbour distance), correct potentials at the two kinds of ion site deep inside a finite block with Evjen-weighted ions of one sign on its surface, measured from zero far away in vacuum. They depend on that termination, and neither gives the energy per ion pair. Their mean is the Madelung constant, the magnitude of that energy in the same unit, for a reason given below.

**What is being computed**

Take point charges $\pm1$ in units of $e$, and write the potential of a unit charge as $1/r$; the factor $e/(4\pi\varepsilon_0)$ returns in the numerical example. Let $d$ be the nearest-neighbour distance. A summation recipe around an ion of charge $q_0$ gives

$$M=-q_0\,d\sum_{j\neq0}\frac{q_j}{r_j}.$$

For the infinite lattice, let $\phi_{\rm per}$ be the periodic electrostatic potential whose average over a unit cell is zero. At an ion site, that ion's own $1/r$ term is removed. In both structures, reversing all charges is equivalent to a translation, so the site values are opposite. Define $\alpha$ by

$$\phi_{\rm per}(+)=-\frac{\alpha}{d},\qquad \phi_{\rm per}(-)=+\frac{\alpha}{d}.$$

The energy is half the sum of charge times potential, since each pair must be counted once. Per ion pair,

$$u=\tfrac12(\phi_+-\phi_-)=-\frac{\alpha}{d}.$$

Adding a constant $s$ to the potential changes both $\phi_+$ and $\phi_-$ but leaves $u$ alone. A sum around one ion does not have this protection.

**Rock salt: the spheres diverge**

Put a positive ion at the origin. The ion at $(i,j,k)d$ has charge $(-1)^{i+j+k}$. An integer and its square have the same parity, so this equals $(-1)^n$ with $n=i^2+j^2+k^2$. If $r_3(n)$ is the number of ions in the shell of radius $\sqrt n\,d$, then

$$M=\sum_{n\ge1}(-1)^{n+1}\frac{r_3(n)}{\sqrt n}.$$

Suppose this series converged. Its terms would tend to zero, so $r_3(n)=\epsilon_n\sqrt n$ with $\epsilon_n\to0$. Then

$$\sum_{n\le N}r_3(n)\le\sqrt N\sum_{n\le N}\epsilon_n=o(N^{3/2}),$$

because the average of the $\epsilon_n$ also tends to zero. But the left side, plus one for the origin, counts the integer points in a ball of radius $\sqrt N$. Give each point a unit cube: the cubes fill the ball except for errors in a surface layer, so the count grows as $(4\pi/3)N^{3/2}$. This contradicts the previous line, and the series diverges.

The first partial sums are 6.0000, −2.4853, 2.1335 and −0.8665. Between $n=5000$ and $n=10000$ they still range from −22.875 to 26.833. Even the midpoint of that range, 1.979, is not the rock-salt constant 1.747565.

The physical trouble is net charge. Let $Q$ be the charge inside the sphere, central ion included, and measure $R$ in units of $d$. If $Q/R$ tended to zero, the change of $Q$ from one shell to the next, divided by $\sqrt n$, would also tend to zero. That change has magnitude $r_3(n)$, so this is impossible by the argument above. At $n=10000$ the sphere has $Q=521$ and $R=100$, while $M=-3.4700$. Adding $Q/R=5.2100$, as if the excess were cancelled by a thin shell at the surface, already gives 1.7400.

**A spherical sum that does converge**

A smoother compensation permits a short proof. Surround every ion by a uniform ball of radius $R$ carrying the opposite charge. Inside a uniform ball of unit charge the potential is $3/(2R)-r^2/(2R^3)$, and outside it is $1/r$. The potential of a dressed unit charge is therefore

$$w(r)=\frac1r-\frac{3}{2R}+\frac{r^2}{2R^3}\quad(r<R),\qquad w(r)=0\quad(r\ge R).$$

Only ions inside the sphere now contribute. At the central positive ion its own $1/r$ is dropped, but its ball leaves $-3/(2R)$. With $d=1$, collecting terms gives

$$M_{\rm ball}=M+\frac{3Q}{2R}-\frac{1}{2R^3}\sum_{r_j\le R}q_jr_j^2.$$

To see the limit, consider the dressed potentials of the whole lattice. Their sum has zero cell average, because $\int w\,d^3r$ is the same for every ion and the charges in a cell cancel. It therefore equals $\phi_{\rm per}$ minus the zero-average potential of the smeared lattice. If $\rho_{\mathbf k}$ are the Fourier coefficients of the ionic charge density, the smeared potential has coefficients

$$\frac{4\pi\rho_{\mathbf k}}{k^2}f(kR),\qquad f(x)=\frac{3(\sin x-x\cos x)}{x^3},$$

where $f$ is the Fourier transform of a uniform ball of unit charge. Since $|\sin x-x\cos x|\le1+x$,

$$|M_{\rm ball}-\alpha|\le\frac{1}{R^2}\sum_{\mathbf k\ne0}\frac{12\pi|\rho_{\mathbf k}|}{k^4}\left(1+\frac1{kR}\right).$$

There is no $\mathbf k=0$ term because the cell is neutral. The sum converges, as $\int k^{-4}k^2\,dk$ does at large $k$, so the error is at most of order $1/R^2$. The program gives 1.75003 at $R=10$ and 1.747583 at $R=100$.

**CsCl: the cube is a stack of cells**

Let $a$ be the edge of the cubic cell, so $d=\sqrt3\,a/2$. Take a cell with $-1$ at its centre and $+1/8$ at each of its eight corners. Stack $n^3$ of them into a cube of edge $na$. An interior corner site is shared by eight cells and gets charge 1. A site on a face is shared by four, on an edge by two, and at a corner it belongs to one. The weights are 1/2, 1/4 and 1/8, which are Evjen's.

The surface of this block carries positive ions for every $n$. If $n$ is even, the centre of the block is a corner of cells and holds a positive ion. If $n$ is odd, it is the middle of a cell and holds a negative ion. You may have kept a positive ion at the centre throughout, so that your odd cubes have negative surfaces. Reversing all charges, including $q_0$, leaves $M$ unchanged, so the results are the same.

Each cell is neutral. Inversion symmetry removes its dipole and octupole, and cubic symmetry removes its traceless quadrupole. Its potential $v$ therefore falls off at least as fast as $r^{-5}$. The sum over cells converges absolutely, and the cells outside a cube of edge $na$ contribute at most of order

$$\int_{na/2}^{\infty}r^{-5}\,r^2\,dr\propto\frac1{n^2}.$$

The limiting potential is periodic and has the right ionic charges as sources. Its difference from $\phi_{\rm per}$ is periodic and satisfies Laplace's equation everywhere, so it is a constant $s$. As $\phi_{\rm per}$ averages to zero, $s$ is the cell average of the stacked potential. Averaging the contributions of all cells over one cell is the same as integrating the potential of one cell over all space:

$$s=\frac1{a^3}\int v(\mathbf r)\,d^3r.$$

**The constant**

Integrate first over a large ball of radius $R$ about the cell centre. For a charge at $\mathbf t$ inside it, we need

$$I(t)=\int_{r<R}\frac{d^3r}{|\mathbf r-\mathbf t|}.$$

This is the potential at $\mathbf t$ of a ball with unit charge density. Its value at the centre is $\int_0^R4\pi r\,dr=2\pi R^2$. By Gauss's law the field at distance $t$ is $4\pi t/3$ outward, so the potential drops by $2\pi t^2/3$ on the way out:

$$I(t)=2\pi R^2-\frac{2\pi}{3}t^2.$$

Multiply by the charges of the cell and add. The $R^2$ term vanishes because the cell is neutral, and what remains does not depend on $R$:

$$s=-\frac{2\pi}{3a^3}\sum_{\rm cell}q\,t^2.$$

The central charge has $t=0$. The corners have $t^2=3a^2/4$ and total charge $+1$. Hence

$$s=-\frac{2\pi}{3a^3}\cdot\frac{3a^2}{4}=-\frac{\pi}{2a}.$$

So a cell can be neutral, with no dipole and no traceless quadrupole, and still shift the potential inside the stack. Physically, $s$ is the mean potential deep inside the block, measured from zero far away in vacuum. It depends on how the surface is terminated: with negative surface ions it has the opposite sign.

**The two limits and their mean**

The site potentials deep inside the block are

$$\phi_+=-\frac{\alpha}{d}-\frac{\pi}{2a},\qquad \phi_-=+\frac{\alpha}{d}-\frac{\pi}{2a}.$$

For even $n$ the central charge is $+1$ and $M=-d\phi_+$. For odd $n$ it is $-1$ and $M=+d\phi_-$. With $d/a=\sqrt3/2$,

$$M_{\rm even}=\alpha+\frac{\sqrt3\,\pi}{4},\qquad M_{\rm odd}=\alpha-\frac{\sqrt3\,\pi}{4}.$$

The offset is 1.360350. The direct sums behave as follows:

| $n$ | $M$ | $n$ | $M$ |
|---:|---:|---:|---:|
| 1 | 1.000000 | 2 | 3.064806 |
| 3 | 0.439666 | 4 | 3.102401 |
| 59 | 0.402421 | 60 | 3.122932 |

After removal of the $1/n^2$ error, the limits are 0.402325 and 3.123024, with mean 1.762675. An independent Ewald sum gives $\alpha=1.762675$.

The mean works because the two sums sample the two kinds of ion under the same surface conditions:

$$\tfrac12(M_{\rm even}+M_{\rm odd})=\tfrac d2(\phi_--\phi_+)=-d\,u=\alpha.$$

The constant $s$ cancels here just as it does in the energy of a neutral pair. This is not a general licence to average oscillating partial sums.

You can avoid the alternation by evaluating both potentials in one block. For $n=40$, in units of $1/d$, the positive ion at the centre has −3.122816 and its negative neighbour has 0.402534. Half their difference is 1.762675. Half their sum is −1.360141, close to the limiting value −1.360350.

The total energy $E(n)$ of the block gives another check. Its bulk part is $n^3u$, with face, edge and corner parts proportional to $n^2$, $n$ and 1, apart from terms that vanish for large $n$. The combination $E(n+3)-3E(n+2)+3E(n+1)-E(n)$ removes the last three parts and turns $n^3$ into 6. Dividing it by 6 therefore isolates $u$. Blocks with $n=21$ to 24 give $\alpha=1.76267$.

**Why the same cubes work for rock salt**

Rock salt can be built from small cubes of edge $d$ with alternating charges $\pm1/8$ at their corners. Measured from the centre of such a cube, the charge has the sign of $xyz$ or its opposite. A moment survives only if it is odd in each of $x$, $y$ and $z$, so the first one is the octupole. The potential then falls as $r^{-4}$, which is still fast enough for absolute convergence, and $\sum q\,t^2=0$. Neighbouring small cubes have opposite signs, but each contributes zero to the average potential, so $s=0$. Weighted cubes of half-edge $d$, $2d$, $3d$ and $20d$ give 1.456030, 1.751769, 1.747042 and 1.747565.

The neutrality of the cube is thus not the deciding property. For these cubic stacks, the deciding quantity is the second moment $\sum q\,t^2$ of the building cell.

**The size of the error in eV**

Take a model crystal with the CsCl structure, charges $\pm e$ and an illustrative spacing $d=0.30$ nm (not that of the actual compound), so $a=2d/\sqrt3=0.3464$ nm. The energy unit is $e^2/(4\pi\varepsilon_0d)=4.7999$ eV. The Coulomb energy per ion pair is

$$-1.762675\times4.7999\ \text{eV}=-8.461\ \text{eV}.$$

Reading the even limit as a Madelung constant would give $-3.123024\times4.7999=-14.990$ eV, and the odd limit $-0.402325\times4.7999=-1.931$ eV. The constant potential of the block is $-1.360350\times4.7999=-6.530$ V, which accounts for both discrepancies.

The misread numbers do have a meaning. With all other ions held fixed, taking a positive ion from deep inside this block to infinity costs 14.990 eV, and taking a negative ion costs 1.931 eV. Half the sum is 8.461 eV, the magnitude of the energy per pair. These are Coulomb energies of rigid point charges. Short-range repulsion, polarization and relaxation are left out, and the fractional surface charges are an idealized termination.

The numerical check below covers both structures, including the compensated spheres and the block energies.

## Calculated quantities

```
Ewald alpha, rock salt: 1.747565
Ewald alpha, CsCl: 1.762675
Rock salt, expanding spheres (radius sqrt(n) d):
 n=1: ions in shell 6, M=6.0000
 n=2: ions in shell 12, M=-2.4853
 n=3: ions in shell 8, M=2.1335
 n=4: ions in shell 6, M=-0.8665
 n=5: ions in shell 24, M=9.8666
 n=6: ions in shell 24, M=0.0687
 n=9997: ions in shell 432, M=6.1908
 n=9998: ions in shell 816, M=-1.9700
 n=9999: ions in shell 0, M=-1.9700
 n=10000: ions in shell 150, M=-3.4700
 ions within n<=10000 over n^1.5: 4.1879 (4pi/3 = 4.1888)
 mean jump r3/sqrt(n), n<=10000: 6.2820 (2pi = 6.2832)
 largest jump, n=1..1000: 18.287
 largest jump, n=9001..10000: 20.756
 range of M, n=5000..10000: -22.875 to 26.833
 net charge at n=10000: 521 e, Q/R=5.2100 e/d
 shell-compensated range, same n: 1.7332 to 1.7620
 ball-compensated M at n=100: 1.75003
 ball-compensated M at n=10000: 1.747583
 max R^2*error, n>=100: 0.494 (bound 0.579)
Rock salt, weighted cubes of half-edge L d:
 L=1: M=1.456030
 L=2: M=1.751769
 L=3: M=1.747042
 L=20: M=1.747565
CsCl, ball-compensated sphere R=20a: M=1.76208
CsCl, weighted cubes of edge n a:
 n=1: M=1.000000
 n=2: M=3.064806
 n=3: M=0.439666
 n=4: M=3.102401
 n=5: M=0.415594
 n=6: M=3.113796
 n=59: M=0.402421
 n=60: M=3.122932
 cell second moment: 0.7500 e a^2
 offset sqrt(3)pi/4: 1.360350
 even limit (extrapolated): 3.123024
 odd limit (extrapolated): 0.402325
 mean of the limits: 1.762675
CsCl, one block of 40^3 cells, potentials in e/(4 pi eps0 d):
 at + ion: -3.122816, at - ion: 0.402534
 half difference: 1.762675, half sum: -1.360141
 alpha from block energies, n=21..24: 1.76267
Model crystal: d=0.30 nm, a=0.3464 nm
 e^2/(4 pi eps0 d): 4.7999 eV
 energy per pair, true alpha: -8.461 eV
 misread even limit: -14.990 eV
 misread odd limit: -1.931 eV
 constant potential of the block: -6.530 V
```
